Why the Logarithmic-Derivative Loss Estimate Sharpens and Raises Debye Peaks

Suppose the density of mobile ions in an insulator is to be calculated from the height of a dielectric loss peak, and the loss has been obtained from the slope of the measured permittivity. One must decide whether that height may be used as it stands. For a process with a single relaxation time it may not: the density would come out 57% too high. The slope method returns a narrower and taller peak than the true one, and the excess in height is a factor π/2.

**The estimate and its use**

Fields vary as e^(−iωt), and the relative permittivity is ε = ε' + iε'', with ε'' > 0 for loss. The logarithmic-derivative estimate is

E(ω) = −(π/2) dε'/d ln ω.

Its attraction is that steady conduction drops out, as long as the contacts do not block the current. In atomic units, used in all the algebra below, a constant conductivity σ adds 4πiσ/ω to ε. This is purely imaginary, so it can swamp ε'' at low frequency while leaving ε' untouched. From here on ε denotes the response without that term. It is assumed linear, causal and smooth in frequency, with finite limits at low and high frequency.

**A solvable model**

An ion of unit charge hops between two equivalent sites a distance d apart. A weak field F makes an angle with cosine c to the hop axis, and y = Fdc/(2kT). With the barrier top midway between the sites, the hopping rates along and against the field are e^y/(2τ) and e^(−y)/(2τ). Let m be the difference of the two occupation probabilities, which are then (1 ± m)/2. Each hop changes m by 2, so

dm/dt = [e^y(1 − m) − e^(−y)(1 + m)]/(2τ) = (sinh y − m cosh y)/τ.

To first order in the field this is τ dm/dt = y − m, and for an oscillating field

m = y/(1 − iωτ).

The dipole along the field is mdc/2. For N centres per volume with random axes, the average of c² is 1/3, and the polarization is Nd²F/[12kT(1 − iωτ)]. Multiplying by 4π/F gives the Debye form

ε = ε∞ + Δ/(1 − iωτ),  Δ = πNd²/(3kT).

The difference between the local and the applied field is left out here and sized later.

Write x = ωτ and u = ln x. Separating real and imaginary parts,

ε' = ε∞ + Δ/(1 + x²),  ε'' = Δx/(1 + x²).

Since d/d ln ω = x d/dx, the slope of ε' is −2Δx²/(1 + x²)², and

E = πΔx²/(1 + x²)² = π(ε'')²/Δ.

The estimate is proportional to the square of the true loss. Squaring a peak narrows it. With x/(1 + x²) = 1/(2 cosh u),

ε'' = (Δ/2) sech u,  E = (πΔ/4) sech² u.

Both curves peak at u = 0, with heights Δ/2 and πΔ/4. Their ratio is π/2.

The true loss falls to half its height at cosh u = 2, or e^u = 2 + √3. The estimate does so at cosh u = √2, or e^u = 1 + √2. The full widths are 2 log₁₀(2 + √3) = 1.144 decades and 2 log₁₀(1 + √2) = 0.766 decades.

The overestimate is confined to the centre. Since E/ε'' = πx/(1 + x²), the curves cross where x² − πx + 1 = 0, at ωτ = 0.359 and 2.782. Outside this interval the estimate is too low; at ωτ = 0.01 it gives 3% of the true loss.

**The reason: a missing blur**

The squaring describes the Debye case. The cause is more general, and it lies in the relation between the two parts of a causal response. Let f = ε − ε∞. Causality makes f analytic in the upper half of the complex frequency plane, where it vanishes at infinity. Integrate f(s)/(s − ω) along the real axis, pass above the pole on a small semicircle, and close the contour with a large arc. The semicircle contributes −iπf(ω), the arc nothing, and the total is zero. Hence

P∫ f(s)/(s − ω) ds = iπf(ω), over all real s.

The real part gives P∫ f'(s)/(s − ω) ds = −πε''(ω). Here f' means the real part of f, which is even in s. Adding the contributions of s and −s,

ε''(ω) = −(2ω/π) P∫₀^∞ f'(s)/(s² − ω²) ds.

Now use

ω/(s² − ω²) = ½ d/ds ln|(s − ω)/(s + ω)|

and integrate by parts. The logarithm vanishes at s = 0 and at infinity. At the two edges s = ω ± η of the excluded interval, the boundary terms cancel up to a remainder of order η ln η, which goes to zero. What remains is

ε''(ω) = −(1/π) ∫ (dε'/d ln s) ln|(s + ω)/(s − ω)| d ln s.

Put s = ωe^v and replace dε'/d ln s by −(2/π)E. Then

ε''(u) = ∫ K(v) E(u + v) dv,  K(v) = (2/π²) ln coth(|v|/2),

with v running from −∞ to ∞. The true loss is the estimate smeared along the logarithmic frequency axis by the positive kernel K.

For v > 0, expanding the logarithm gives

ln coth(v/2) = ln(1 + e^(−v)) − ln(1 − e^(−v)) = 2 Σ e^(−nv)/n, n odd.

Integrating term by term and doubling for negative v,

area of K = (8/π²) Σ 1/n² = (8/π²)(π²/8) = 1,
variance of K = (16/π²) Σ 1/n⁴ = (16/π²)(π⁴/96) = π²/6.

The unit area is what fixes the prefactor π/2 in the estimate. If E hardly changes over the width of K, it can be taken out of the integral, and ε'' ≈ E. Using the estimate amounts to replacing K by an infinitely narrow spike, that is, to omitting the blur. A Debye peak is too narrow for this. Its estimate has variance

½∫ u² sech² u du = Σ (−1)^(n+1)/n² = π²/12, n = 1, 2, 3, …,

where the middle step is an integration by parts followed by expansion of 1 − tanh u in powers of e^(−2u). This is half the variance of the kernel. Variances add under blurring, so the true loss has π²/12 + π²/6 = π²/4.

Blurring preserves area. Indeed ∫sech u du = π and ∫sech² u du = 2, so both curves enclose πΔ/2. The sharper one holds the same area in a smaller width and stands higher.

The blur also yields the factor directly. At the peak the true loss is πΔ/4 times the kernel average of sech² v. Integrate by parts, using d[ln coth(v/2)]/dv = −1/sinh v. The boundary terms vanish, and

∫ K sech² v dv = (4/π²) ∫₀^∞ (tanh v/sinh v) dv = (4/π²) ∫₀^∞ sech v dv = (4/π²)(π/2) = 2/π.

The blur therefore lowers the summit from πΔ/4 to Δ/2.

**Broader peaks**

A positive distribution of relaxation times gives a weighted sum of shifted Debye curves. Since sech² ≤ sech, each term obeys E ≤ (π/2)ε'', and so does the sum at every frequency. Since K is positive with unit area, the true loss cannot exceed the largest value of E. The ratio of maxima thus lies between 1 and π/2. It reaches π/2 only for a single time, because sech² equals sech at the centre alone.

The Cole–Cole form shows the passage between these limits:

ε = ε∞ + Δ/(1 + z),  z = (−iωτ)^a,  0 < a ≤ 1.

Let C = cosh(au), q = cos(πa/2) and r = sin(πa/2). Then z = e^ζ with ζ = au − iπa/2, and 1/(1 + z) = ½[1 − tanh(ζ/2)]. Its imaginary part gives

ε'' = (Δ/2) r/(C + q).

Differentiation gives dε/du = −Δa z/(1 + z)² = −Δa/[2(1 + cosh ζ)]. Since cosh ζ = Cq − ir sinh(au), the real part leads to

E = (πΔa/4)(1 + Cq)/(C + q)².

The derivative of the last fraction with respect to C has the sign of q² − qC − 2, which is negative. Both curves therefore peak at C = 1, and

max E/max ε'' = πa/[2 sin(πa/2)].

This is 1.32 for a = 0.8, 1.11 for a = 0.5 and 1.02 for a = 0.2. Within this family, the broader the peak, the less the missing blur matters. A wide loss curve made of equal Debye peaks two decades or more apart would still show a ratio near π/2 (above 1.5); for two peaks one decade apart it is only 1.34.

**Numbers for sodium in quartz**

In crystalline SiO2, a sodium ion can compensate the charge of an aluminium impurity and hop between sites beside it. Take as rough values a barrier of 0.06 eV, a hop of 0.2 nm, a prefactor time of 10⁻¹³ s and 10¹⁸ centres per cm³, at 35 K. Then kT = 0.003016 eV, and

τ = 10⁻¹³ s × exp(0.06/0.003016) = 4.36 × 10⁻⁵ s,

which puts the peak at 1/(2πτ) = 3.65 kHz. For the strength, write Nd² as Nd³ times 1/d. Here Nd³ = 8 × 10⁻⁶, and the Coulomb energy of two unit charges 0.2 nm apart is 7.2 eV, so

Δ = π × 8 × 10⁻⁶ × 7.2/(3 × 0.003016) = 0.0200.

The true maximum is 0.0100 and the estimated one 0.0157. Taken as the true height, the latter would imply 1.57 × 10¹⁸ centres per cm³. The estimate is too high between 1.3 and 10.2 kHz and too low outside.

Real crystals depart from this model. The assumed density is high for purified synthetic quartz, and random axes describe a dense polycrystal; in a single crystal the strength depends on field direction. Strain spreads the barriers. At fixed temperature, a Gaussian spread of 1 meV (rms) lowers the ratio of maxima from 1.571 to 1.50, and 3 meV lowers it to 1.28, because 3 meV is already about kT. A 3 meV spread in the energy difference between the two sites has less effect. It gives 1.56 if the barrier top stays fixed relative to the mean of the two site energies, and about 1.47 or 1.44 if the top is fixed while one site or both sites independently shift, since τ then spreads as well.

The local field matters most for the density. Put δ = Δ/(1 − iωτ) and L = (ε∞ + 2)/3. The Clausius–Mossotti relation then gives

ε − ε∞ = L²δ/(1 − Lδ/3) = L²Δ/(1 − LΔ/3 − iωτ).

This is again a Debye form, so the ratio π/2 survives. With ε∞ = 4.5, however, the strength rises from 0.020 to 0.095, and τ by 1.5%. An absolute density is therefore more sensitive to the local-field model than to the factor π/2.

Tunnelling near the barrier top, treated as a parabola with the curvature of a quartic double well, raises the hopping rate by about 23%; the quantized motion within the wells is left out of that figure and is the larger correction, a further factor of about 1.4 in the rate for the same well, with a drop of about 3% in the strength. A change of rate moves the peak, but leaves its shape unchanged as long as the motion remains hopping at a single rate. For two centres a distance N^(−1/3) apart, the dipole coupling is about 0.001 kT. In a measuring field of 0.001 MV/cm the dipole energy is about 0.003 kT. With the Lorentz local field these become about 0.005 kT and 0.007 kT. Both are negligible for most centres, though close pairs couple more strongly.

**Reading a measured slope**

Sampling reduces the factor as well. For the Debye form ε' = ε∞ + (Δ/2)(1 − tanh u), so a central difference with step h in ln ω, centred on the peak, gives

E = (πΔ/4) tanh(h)/h.

Five points per decade mean h = (ln 10)/5 = 0.46. With a sample exactly at the peak, the estimated maximum drops by 6.5%, and its ratio to the true maximum is 1.47. If the peak falls between samples, the drop in the central difference is larger, with a ratio of 1.41 midway. Differences between neighbouring samples behave the other way: 1.47 with a sample on the peak and 1.54 with the peak midway.

If a single relaxation time is established, and the sampling is fine, the strength follows from Δ = 4E_max/π. If it is not established, the area is safer: (2/π)∫E d ln ω equals the total step of ε' for any peak shape, provided the data span the whole step and nothing else contributes to it. For broad peaks the span needed is wide: two decades on each side of a Cole–Cole peak with a = 0.5 capture only 86% of the step. Charge piling up at blocking contacts, for example, can add a much larger step at low frequency, which must be kept out of the integral. The density then needs no peak-height factor, though it still needs the hop length, the local field and a correction for any energy difference between the two sites, which lowers the step (by 17% for the 3 meV spread above). The values of the main example are in the numerical output below.

Table of computed values

```
INPUTS (rough, Na beside Al in quartz)
temperature: 35 K
barrier: 0.060 eV
hop length: 0.20 nm
density of centres: 1.0e+18 cm^-3
prefactor time: 1.0e-13 s
background permittivity: 4.50 (no unit)
sodium mass: 22.99 u
measuring field: 0.0010 MV/cm
DEBYE PEAK
thermal energy kT: 0.003016 eV
relaxation time: 4.3613e-05 s
peak frequency: 3649.2 Hz
relaxation strength: 0.019999 (no unit)
true maximum loss: 0.009999 (no unit)
estimated maximum loss: 0.015707 (no unit)
ratio of maxima: 1.57080 (no unit)
full width at half maximum, true: 1.1439 decades
full width at half maximum, estimate: 0.7656 decades
crossings, omega*tau: 0.3594 and 2.7822 (no unit)
crossing frequencies: 1311.7 and 10152.7 Hz
estimate/true at omega*tau = 0.01: 0.03141 (no unit)
areas/strength, true and estimate: 1.57080, 1.57080
variances in ln omega: 2.4674, 0.8225
BLURRING KERNEL
area: 1.000000; variance: 1.6449 (no unit)
kernel average of sech^2 at the peak: 0.63662 (no unit)
Fourier damping at k = 1: 0.5839 (no unit)
Fourier damping at k = 2: 0.3171 (no unit)
BROADER PEAKS: RATIO OF MAXIMA
Cole-Cole exponent 0.8: 1.3213 (no unit)
Cole-Cole exponent 0.5: 1.1107 (no unit)
Cole-Cole exponent 0.2: 1.0166 (no unit)
NEGLECTED EFFECTS
ratio, barrier spread (rms) 1 meV: 1.5006 (no unit)
ratio, barrier spread (rms) 3 meV: 1.2849 (no unit)
ratio, site-bias spread (rms) 3 meV: 1.5625 (no unit)
maximum factor, 5 points per decade: 0.9348 (no unit)
ratio, 5 points per decade: 1.4684 (no unit)
strength with local field: 0.095258 (no unit)
relaxation-time factor, local field: 1.0147 (no unit)
barrier-top quantum: 0.006606 eV
tunnelling crossover temperature: 12.20 K
hopping-rate factor from tunnelling: 1.2319 (no unit)
dipole coupling / kT: 1.06e-03 (no unit)
field energy / kT: 3.32e-03 (no unit)
```
